# Exponential convergence of k-point grids under Fermi–Dirac smearing: a numerical check

```python
# Uniform k-grid error of Fermi-Dirac smeared zone averages (Hartree units, hbar=1, T=kT, one spin).
# Claim: E_N = (N-point grid average) - (zone average) of Tr f(H(k)) decays as exp(-kappa L), L=N a,
# In 1D at low T, kappa = min |Im k| over the roots of det(mu + i pi T - H(k)) = 0 at which Tr f has
# a nonzero residue, and kappa ~ pi T / v_F of the fastest sheet;
# in 2D each supercell image R decays with the flight time |R|/|v| at the point where v || R.
# Symbols: t hopping, a lattice constant, q = k a, c_m Fourier coefficient at R = m a,
# rates "per N" are kappa*a. References: composite Gauss-Legendre quadrature on [0,pi] (even bands).
import numpy as np, mpmath as mp
from scipy.special import expit
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
pi = np.pi
K_PER_HA = pc['hartree-kelvin relationship'][0]
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10

def gauss(nseg, order=12):
    x, w = np.polynomial.legendre.leggauss(order)
    h = pi/nseg
    q = (np.arange(nseg)[:, None]*h + h*(x+1)/2).ravel()
    return q, np.tile(w/(2*nseg), nseg)
Q, W = gauss(400)
grid = lambda N, shift=0.0: 2*pi*(np.arange(N)+shift)/N
grid_error = lambda F, N, shift=0.0: F(grid(N, shift)).mean() - W @ F(Q)
def upper_arccos(c):
    q = np.arccos(np.asarray(c, complex))
    return np.where(q.imag < 0, -q, q)
def measured_rate(err, n1, n2, s=1, p=0.0):
    g = lambda n: err(n)*n**p
    D = lambda n: g(n)**2 - g(n-s)*g(n+s)
    return np.log(D(n1)/D(n2))/(2*(n2-n1))

t, a, mu, T = 0.05, 5.0, -0.04, 0.005
occ = lambda m_, T_: (lambda q: expit(-(-2*t*np.cos(q)-m_)/T_))
omega = lambda m_, T_: (lambda q: -T_*np.logaddexp(0, -(-2*t*np.cos(q)-m_)/T_))

# poles of f: residue, count inside contours, pole expansion
s = 2*pi*np.arange(20000)/20000
dz = T*np.exp(1j*s)
res = np.mean(dz/(np.exp((1j*pi*T+dz)/T)+1))
assert abs(res+T) < 1e-12
for h, count in ((0.9*pi, 0), (1.1*pi, 2)):
    z = 20*np.cos(s)+1j*h*np.sin(s); zp = -20*np.sin(s)+1j*h*np.cos(s)
    assert abs(np.mean(np.exp(z)/(np.exp(z)+1)*zp)/1j - count) < 1e-8
for x in (-3.0, 0.7):
    series = 0.5 - mp.nsum(lambda n: 2*x/(((2*n+1)*mp.pi)**2+x*x), [0, mp.inf])
    assert abs(series - expit(-x)) < 1e-10

F = occ(mu, T)
coef = lambda F_, m: W @ (F_(Q)*np.cos(m*Q))
for shift in (0.0, 0.3, 0.5):   # aliasing identity
    alias = sum(2*coef(F, 10*m)*np.cos(2*pi*m*shift) for m in range(1, 21))
    assert abs(grid_error(F, 10, shift)-alias) < 1e-13
qn = upper_arccos(-(mu+1j*pi*T*(2*np.arange(20000)+1))/(2*t))
for m in (5, 12, 40):           # residue sum for c_m
    assert abs(coef(F, m) - T*np.sum(2*(-1j*np.exp(1j*m*qn)/(2*t*np.sin(qn))).real)) < 1e-12

qF = np.arccos(-mu/(2*t)); v = 2*t*a*np.sin(qF)
e2d, e3d = 2*t*a*a*np.cos(qF), -2*t*a**3*np.sin(qF)
q0 = qn[0]; ka = q0.imag; A = 4*T/abs(2*t*np.sin(q0))
lead = lambda N: 4*T*(-1j*np.exp(1j*N*q0)/(2*t*np.sin(q0))).real
M = W @ np.abs(1/(np.exp((-2*t*np.cos(Q+0.9j*ka)-mu)/T)+1))
for N in range(10, 101):
    E = grid_error(F, N)
    assert abs(E) <= 2*M/np.expm1(0.9*ka*N)
    if N >= 30:
        assert abs(E-lead(N)) < 1.2*A*np.exp(-2*ka*N)+1e-14
        assert abs(grid_error(F, N, 0.5)+lead(N)) < 1.2*A*np.exp(-2*ka*N)+1e-14
        dO = grid_error(omega(mu, T), N)
        assert abs(dO-4*T/N*np.exp(1j*N*q0).real) < 4*T/N*np.exp(-2*ka*N)+1e-15
cubic = lambda T_: pi*T_/v*(1-(pi*T_)**2*(e2d**2/(2*v**4)-e3d/(6*v**3)))
meas = {}
for T_ in (T, T/2):
    x = pi*T_*a/v
    meas[T_] = measured_rate(lambda n: grid_error(occ(mu, T_), n), int(12/x), int(18/x))/a
    assert abs(meas[T_]-cubic(T_))/(x/a) < 0.5*x**4      # next order is O(x^4)
    assert abs(meas[T_]/(x/a)-1) > 0.2*x**2              # the correction is really there
assert abs(meas[T]*a/ka-1) < 1e-4
shift_re = e2d*(pi*T)**2/(2*v**3)
assert abs((q0.real-qF)/a/shift_re-1) < 0.05
print(f"chain: t={t} Ha, a={a} bohr, mu={mu} Ha, kT={T} Ha = {T*EV:.4f} eV = {T*K_PER_HA:.0f} K")
print(f"residue of f = {res.real:.6f} Ha; pi kT = {pi*T:.6f} Ha; n = {W@F(Q):.10f} per cell")
print(f"kF a = {qF:.5f}; vF = {v:.5f} au; eps''={e2d:.4f} Ha bohr^2; eps'''={e3d:.4f} Ha bohr^3")
print(f"pole k a = {q0.real:.5f} + {ka:.5f} i; n=1 pole Im k a = {qn[1].imag:.5f}")
print(f"Re k shift: series {shift_re:.4e}, exact {(q0.real-qF)/a:.4e} 1/bohr")
print(f"kappa linear {pi*T/v:.6f}, cubic {cubic(T):.6f}, exact {ka/a:.6f}, measured {meas[T]:.6f} 1/bohr")
print(f"kT/2: kappa linear {pi*T/2/v:.6f}, cubic {cubic(T/2):.6f}, measured {meas[T/2]:.6f} 1/bohr")
print(f"1/kappa = {a/ka:.2f} bohr = {a/ka*ANG:.2f} Angstrom")
print(f"prefactor A exact {A:.5f}, linear 4aT/v {4*a*T/v:.5f}; M(0.9 kappa) = {M:.4f}")
for N in (20, 40, 60, 80):
    print(f"N={N} L={N*a:.0f} bohr: E={grid_error(F,N):.5e} pole={lead(N):.5e} "
          f"envelope={A*np.exp(-ka*N):.3e} bound={2*M/np.expm1(0.9*ka*N):.2e}")
tol = 1e-6
Ns = int(np.ceil(np.log(A/tol)/ka)); Nl = int(np.ceil(np.log(4*a*T/(v*tol))*v/(pi*T*a)))
worst = max(abs(grid_error(F, N)) for N in range(Ns, Ns+40))
assert worst < 1.001*tol
print(f"tol {tol:.0e}: N exact {Ns}, N linear {Nl}, L={Ns*a:.0f} bohr = {Ns*a*ANG:.0f} Angstrom; max|E|, N>={Ns}: {worst:.3e}")

# free energy at fixed electron number
N = 40; n0 = W@F(Q); dos = W@(F(Q)*(1-F(Q)))/T
mu_g = brentq(lambda m_: occ(m_, T)(grid(N)).mean()-n0, mu-0.01, mu+0.01, xtol=1e-15)
dF = omega(mu_g, T)(grid(N)).mean()+mu_g*n0-(W@omega(mu, T)(Q)+mu*n0)
dO, dn = grid_error(omega(mu, T), N), grid_error(F, N)
assert abs(dF-dO-dn**2/(2*dos)) < 0.1*dn**2/(2*dos)
print(f"N=40: dOmega={dO:.5e} Ha, pole {4*T/N*np.exp(1j*N*q0).real:.5e} Ha, dF={dF:.5e} Ha")
print(f"N=40: D={dos:.4f} 1/Ha, dn^2/2D={dn**2/(2*dos):.3e} Ha, dF-dOmega={dF-dO:.3e} Ha, dmu={mu_g-mu:.3e} Ha")

# sinh form at low T
Tl = 0.0005; dev = 0
for m in range(1, 151):
    env = a*Tl/v/np.sinh(pi*Tl*m*a/v)
    dev = max(dev, abs(coef(occ(mu, Tl), m)-env*np.sin(qF*m))/env)
assert dev < 0.02
print(f"kT={Tl} Ha: v/(pi T a)={v/(pi*Tl*a):.1f} cells; max deviation from sinh form/envelope {dev:.4f}")

# band edge
Te = 0.001; mstar = 1/(2*t*a*a); kedge = np.sqrt(mstar*pi*Te)
me = measured_rate(lambda n: grid_error(occ(-2*t, Te), n), 70, 100, s=8)/a
assert abs(me/kedge-1) < 0.01
print(f"band edge mu={-2*t} Ha, kT={Te} Ha, m*={mstar:.3f}: sqrt(m* pi T)={kedge:.5f}, measured {me:.5f} 1/bohr")

# two coupled chains
t1, t2, e1, e2, g, mu2 = 0.05, 0.02, 0.0, 0.01, 0.001, 0.0
def bands(q):
    q = np.atleast_1d(q); H = np.zeros((q.size, 2, 2))
    H[:, 0, 0] = e1-2*t1*np.cos(q); H[:, 1, 1] = e2-2*t2*np.cos(q); H[:, 0, 1] = H[:, 1, 0] = g
    return np.linalg.eigvalsh(H)
vel = []
for b in (0, 1):
    qf = brentq(lambda q: bands(q)[0, b]-mu2, 0, pi)
    vel.append(a*(bands(qf+1e-5)[0, b]-bands(qf-1e-5)[0, b])/2e-5)
z = mu2+1j*pi*T
kp = np.sort(upper_arccos(np.roots([4*t1*t2, -2*(t1*(e2-z)+t2*(e1-z)), (e1-z)*(e2-z)-g*g])).imag)
kb = float(upper_arccos((e1-e2+2j*g)/(2*(t1-t2))).imag)
r_tr = measured_rate(lambda n: grid_error(lambda q: expit(-(bands(q)-mu2)/T).sum(1), n), 75, 115)
r_lo = measured_rate(lambda n: grid_error(lambda q: expit(-(bands(q)[:, 0]-mu2)/T), n), 150, 250, p=1.5)
assert abs(r_tr/kp[0]-1) < 1e-3 and abs(r_tr/(pi*T*a/max(vel))-1) < 0.03
assert r_tr < 0.5*pi*T*a/min(vel) and r_tr > 3*kb and abs(r_lo/kb-1) < 0.03
print(f"two chains: t1={t1}, t2={t2}, e1={e1}, e2={e2}, g={g}, mu={mu2}, kT={T} Ha")
print(f"v_F = {vel[0]:.4f}, {vel[1]:.4f} au; pi T a/v = {pi*T*a/vel[0]:.4f}, {pi*T*a/vel[1]:.4f}")
print(f"det poles Im k a = {kp[0]:.5f}, {kp[1]:.5f}; measured trace rate {r_tr:.5f} per N")
print(f"branch point Im k a = {kb:.5f}; measured lower-band rate {r_lo:.5f} per N")

# square lattice
mu3 = -0.025; z = mu3+1j*pi*T; c0 = -mu3/(2*t)
Q2, W2 = gauss(60)
f2 = lambda x, y: expit((2*t*(np.cos(x)[:, None]+np.cos(y)[None, :])+mu3)/T)
ref = W2 @ f2(Q2, Q2) @ W2
err_strip = lambda N: (f2(grid(N), Q2) @ W2).mean()-ref
err_square = lambda N: f2(grid(N), grid(N)).mean()-ref
qmax = np.arccos(c0-1)
vx = lambda y: 2*t*a*np.sqrt(np.maximum(0, 1-(c0-np.cos(y))**2))
vy = lambda y: 2*t*a*np.sin(y)
ys = np.linspace(0, qmax, 20001); vxm = vx(ys).max(); vm = np.hypot(vx(ys), vy(ys)).max()
times = {(1, 0): a/vx(0.0)}
for m1, m2 in ((1, 1), (2, 1)):
    y = brentq(lambda y: vx(y)*m2-vy(y)*m1, 0, qmax); times[(m1, m2)] = m1*a/vx(y)
k_strip = upper_arccos(-z/(2*t)-np.cos(np.linspace(0, pi, 20001))).imag.min()
k_ax = float(upper_arccos(-z/(2*t)-1).imag); k_dg = 2*float(upper_arccos(-z/(4*t)).imag)
r_ax = measured_rate(err_strip, 40, 70, p=0.5)
r_sq = measured_rate(err_square, 70, 110, s=6, p=0.5)
assert abs(r_ax/k_ax-1) < 0.02 and r_ax > 1.3*pi*T*a/vxm and abs(r_ax/(pi*T*times[(1, 0)])-1) < 0.06
assert min(times, key=times.get) == (1, 1) and min(times.values()) >= a/vxm
assert abs(r_sq/k_dg-1) < 0.02 and abs(r_sq/(pi*T*times[(1, 1)])-1) < 0.02
assert r_sq > 1.3*pi*T*a/vm and r_sq < 0.8*k_ax
print(f"square lattice: t={t}, mu={mu3}, kT={T} Ha, a={a} bohr; n={ref:.8f} per cell")
print(f"v at axis point {vx(0.0):.4f}, max v_x {vxm:.4f}, max |v| {vm:.4f} au")
for key, val in times.items():
    print(f"image {key}: flight time/N = {val:.3f} au, pi T time = {pi*T*val:.4f} per N")
print(f"pi T a/max v_x = {pi*T*a/vxm:.4f}; exact strip {k_strip:.4f}; pi T a/max|v| = {pi*T*a/vm:.4f}")
print(f"N x inf grid: saddle {k_ax:.4f}, measured {r_ax:.4f} per N")
print(f"N x N grid: diagonal saddle {k_dg:.4f}, measured {r_sq:.4f} per N")
print(f"N=60: E(N x inf)={err_strip(60):.3e}, E(N x N)={err_square(60):.3e}")
print("verified")
```

Output:

```
chain: t=0.05 Ha, a=5.0 bohr, mu=-0.04 Ha, kT=0.005 Ha = 0.1361 eV = 1579 K
residue of f = -0.005000 Ha; pi kT = 0.015708 Ha; n = 0.3682976222 per cell
kF a = 1.15928; vF = 0.45826 au; eps''=1.0000 Ha bohr^2; eps'''=-11.4564 Ha bohr^3
pole k a = 1.16551 + 0.17010 i; n=1 pole Im k a = 0.48524
Re k shift: series 1.2820e-03, exact 1.2461e-03 1/bohr
kappa linear 0.034278, cubic 0.034014, exact 0.034021, measured 0.034021 1/bohr
kT/2: kappa linear 0.017139, cubic 0.017106, measured 0.017106 1/bohr
1/kappa = 29.39 bohr = 15.55 Angstrom
prefactor A exact 0.21396, linear 4aT/v 0.21822; M(0.9 kappa) = 0.4329
N=20 L=100 bohr: E=-6.63146e-03 pole=-6.75508e-03 envelope=7.126e-03 bound=4.25e-02
N=40 L=200 bohr: E=1.28952e-04 pole=1.29184e-04 envelope=2.373e-04 bound=1.90e-03
N=60 L=300 bohr: E=5.34910e-06 pole=5.34881e-06 envelope=7.903e-06 bound=8.87e-05
N=80 L=400 bohr: E=-2.32023e-07 pole=-2.32023e-07 envelope=2.632e-07 bound=4.15e-06
tol 1e-06: N exact 73, N linear 72, L=365 bohr = 193 Angstrom; max|E|, N>=73: 7.130e-07
N=40: dOmega=-4.85575e-07 Ha, pole -4.85738e-07 Ha, dF=-4.83144e-07 Ha
N=40: D=3.5020 1/Ha, dn^2/2D=2.374e-09 Ha, dF-dOmega=2.431e-09 Ha, dmu=-3.769e-05 Ha
kT=0.0005 Ha: v/(pi T a)=58.3 cells; max deviation from sinh form/envelope 0.0024
band edge mu=-0.1 Ha, kT=0.001 Ha, m*=0.400: sqrt(m* pi T)=0.03545, measured 0.03554 1/bohr
two chains: t1=0.05, t2=0.02, e1=0.0, e2=0.01, g=0.001, mu=0.0, kT=0.005 Ha
v_F = 0.4971, 0.1941 au; pi T a/v = 0.1580, 0.4047
det poles Im k a = 0.15693, 0.39304; measured trace rate 0.15693 per N
branch point Im k a = 0.03380; measured lower-band rate 0.03400 per N
square lattice: t=0.05, mu=-0.025, kT=0.005 Ha, a=5.0 bohr; n=0.38862840 per cell
v at axis point 0.3307, max v_x 0.5000, max |v| 0.7016 au
image (1, 0): flight time/N = 15.119 au, pi T time = 0.2375 per N
image (1, 1): flight time/N = 10.079 au, pi T time = 0.1583 per N
image (2, 1): flight time/N = 27.293 au, pi T time = 0.4287 per N
pi T a/max v_x = 0.1571; exact strip 0.1564; pi T a/max|v| = 0.1120
N x inf grid: saddle 0.2282, measured 0.2281 per N
N x N grid: diagonal saddle 0.1581, measured 0.1582 per N
N=60: E(N x inf)=-1.351e-08, E(N x N)=-6.283e-07
verified
```
